# Tracer correlation factor for gallium vacancies in GaAs: test program

```python
# Result under test: a vacancy on the fcc Ga sublattice of GaAs, exchanging
# with each of 12 nearest Ga atoms at rate w, has D_V = a^2 w.  A tagged Ga
# atom has D* = f c a^2 w with f = (1-S)/(1+S), about 0.781.
# a: cubic lattice constant; c: vacancy fraction of Ga sites;
# S: mean projection of the next exchange site on the vacancy's present
# direction from the tracer (zero is counted if the vacancy escapes).
# Lattice coordinates are in units of a/2, so a squared jump length is 2.
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix, diags, identity
from scipy.sparse.linalg import expm_multiply, splu

JUMPS = np.array([(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
                  for k in (-1, 0, 1) if i*i + j*j + k*k == 2])
UNIT = JUMPS / np.sqrt(2.0)
COSINES = UNIT @ UNIT.T
assert len(JUMPS) == 12 and np.array_equal(JUMPS[::-1], -JUMPS)


def fcc_ball(radius):
    axis = np.arange(-radius, radius + 1)
    pts = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    pts = pts.reshape(-1, 3)
    keep = (pts.sum(1) % 2 == 0) & ((pts**2).sum(1) <= radius**2)
    return pts[keep]


def hop_matrix(sites):
    """Adjacency matrix of the sites, and a table from position to index."""
    shift = int(np.abs(sites).max()) + 2
    table = -np.ones((2*shift + 1,)*3, dtype=int)
    table[tuple((sites + shift).T)] = np.arange(len(sites))
    rows, cols = [], []
    for jump in JUMPS:
        target = table[tuple((sites + jump + shift).T)]
        inside = target >= 0
        rows.append(target[inside])
        cols.append(np.nonzero(inside)[0])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    shape = (len(sites), len(sites))
    hops = coo_matrix((np.ones(len(rows)), (rows, cols)), shape=shape)
    return hops.tocsr(), table, shift


# --- vacancy diffusion from its master equation, in units of a^2 w ---
sites = fcc_ball(14)
hops, table, shift = hop_matrix(sites)
start = np.zeros(len(sites))
start[table[shift, shift, shift]] = 1.0
wt = 0.2
prob = expm_multiply((hops - 12.0*identity(len(sites))).tocsr()*wt, start)
dv_master = (prob @ (sites**2).sum(1)) / 4.0 / (6.0*wt)
assert abs(dv_master - 1.0) < 1e-6


# --- derived formula: average over reciprocal space ---
def projection_integral(n):
    q = (np.arange(n) + 0.5)*np.pi/n
    cx, cy, cz = (np.cos(q).reshape(s) for s in
                  ((n, 1, 1), (1, n, 1), (1, 1, n)))
    lam = (cx*cy + cy*cz + cz*cx)/3.0
    top = ((1 - cx**2)*(cy + cz)**2 + (1 - cy**2)*(cz + cx)**2
           + (1 - cz**2)*(cx + cy)**2)
    return np.mean(top/(1.0 - lam))/18.0


def factor(s):
    return (1.0 - s)/(1.0 + s)


S_coarse, S = projection_integral(60), projection_integral(120)
f = factor(S)
assert abs(f - factor(S_coarse)) < 1e-6
assert abs(f - 0.781) < 5e-4


# --- definition: finite crystal with the tracer at the origin ---
BALL = 14


def return_kernel(ratio):
    """Probability that the next exchange comes from each neighbour (row),
    for each starting neighbour (column); ratio = tracer rate / host rate."""
    pts = fcc_ball(BALL)
    pts = pts[(pts**2).sum(1) > 0]
    adjacency, lookup, offset = hop_matrix(pts)
    near = lookup[tuple((JUMPS + offset).T)]
    exit_rate = np.full(len(pts), 12.0)
    exit_rate[near] = 11.0 + ratio
    source = np.zeros((len(pts), 12))
    source[near, np.arange(12)] = 1.0
    solver = splu((diags(exit_rate) - adjacency).tocsc(),
                  permc_spec="MMD_AT_PLUS_A")
    return ratio*solver.solve(source)[near]


def full_correlation_sum(kernel):
    # After a tracer jump along d the vacancy sits at -d from the tracer.
    chain = kernel[:, ::-1]
    later = chain @ np.linalg.inv(np.eye(12) - chain)
    return 1.0 + 2.0*np.sum(COSINES*later)/12.0


kernel = return_kernel(1.0)
f_box = full_correlation_sum(kernel)
S_box = np.sum(COSINES*kernel)/12.0
# The mean next direction lies along the present one, for every start.
assert np.allclose(UNIT.T @ kernel, S_box*UNIT.T, atol=1e-10)
# The finite ball disturbs S by about 0.3/radius^3, near 1e-4.
assert abs(f_box - f) < 5e-4
by_cos = {c: kernel[np.isclose(COSINES[:, 0], c), 0].mean()
          for c in (1.0, 0.5, -0.5, -1.0)}
diff_axis = by_cos[1.0] - by_cos[-1.0]
diff_side = by_cos[0.5] - by_cos[-0.5]
assert abs(diff_axis + 2.0*diff_side - S_box) < 1e-10

# --- tracer whose exchange rate differs from that of the host ---
u = f/(1.0 - f)


def factor_for_ratio(ratio):
    return u/(u + ratio)


f_double_box = full_correlation_sum(return_kernel(2.0))
assert abs(f_double_box - factor_for_ratio(2.0)) < 8e-4

# --- direct simulation: follow every atom moved by a wandering vacancy ---
rng = np.random.default_rng(12)
BASE, RUNS, STEPS = 4096, 300, 20000
codes = JUMPS @ np.array([1, BASE, BASE**2])
centre = (BASE//2)*(1 + BASE + BASE**2)


def decode(code):
    return np.stack([code % BASE, (code//BASE) % BASE, code//BASE**2])


samples = []
for _ in range(RUNS):
    origin_of_atom_at = {}
    vacancy = centre
    for step in codes[rng.integers(12, size=STEPS)].tolist():
        site = vacancy + step
        origin_of_atom_at[vacancy] = origin_of_atom_at.pop(site, site)
        vacancy = site
    size = len(origin_of_atom_at)
    now = np.fromiter(origin_of_atom_at.keys(), np.int64, size)
    before = np.fromiter(origin_of_atom_at.values(), np.int64, size)
    moved = decode(now) - decode(before)
    samples.append(np.sum(moved**2)/(2.0*STEPS))
f_sim = np.mean(samples)
f_sim_err = np.std(samples, ddof=1)/np.sqrt(RUNS)
assert f_sim_err < 1e-3
assert abs(f_sim - f) < 4.0*f_sim_err

# --- worked example: illustrative input values for Ga in GaAs ---
a_nm, T, barrier, attempt = 0.565, 1173.0, 1.8, 1.0e13
c_vac, anneal = 5.0e-8, 3600.0
kT = constants.k*T/constants.e
w = attempt*np.exp(-barrier/kT)
D_vac = a_nm**2*w*1e-14
D_tracer = f*c_vac*D_vac
density = c_vac*4.0/a_nm**3*1e21
exchanges = 12.0*w*c_vac*anneal
spread = np.sqrt(2.0*D_tracer*anneal)*1e7

# --- sizes of neglected effects ---
carrier_ratio, charge = 2.0, 3
barrier_error, extra_as_barrier = 0.1, 0.5
expansion = 6.0e-6
population_factor = carrier_ratio**charge
barrier_factor = np.exp(barrier_error/kT)
growth = (1.0 + expansion*(T - 300.0))**2 - 1.0
mass_ratio = np.sqrt(71.0/69.0)
isotope = mass_ratio*factor_for_ratio(mass_ratio)/f - 1.0
as_share = 4.0*np.exp(-extra_as_barrier/kT)
as_share /= 12.0 + as_share

print(f"D_V from master equation / (a^2 w): {dv_master:.7f}")
print(f"S from integral, 60 points per axis: {S_coarse:.8f}")
print(f"S from integral, 120 points per axis: {S:.8f}")
print(f"correlation factor f: {f:.6f}")
print(f"f with immediate reversal only: {factor(1/12):.4f}")
print(f"finite crystal radius: {BALL} (units a/2)")
print(f"finite crystal S: {S_box:.5f}")
print(f"finite crystal f, full correlation sum: {f_box:.5f}")
print(f"finite crystal P(cos=1)-P(cos=-1): {diff_axis:.5f}")
print(f"finite crystal P(cos=1/2)-P(cos=-1/2), per site: {diff_side:.5f}")
print(f"simulation: {RUNS} runs of {STEPS} vacancy jumps")
print(f"simulated f: {f_sim:.5f}, standard error {f_sim_err:.5f}")
print(f"u/w = f/(1-f): {u:.4f}")
print(f"f for tracer rate 2w, formula: {factor_for_ratio(2.0):.5f}")
print(f"f for tracer rate 2w, finite crystal: {f_double_box:.5f}")
print(f"lattice constant a: {a_nm:.3f} nm")
print(f"jump length: {a_nm/np.sqrt(2):.4f} nm")
print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"migration barrier: {barrier:.2f} eV")
print(f"attempt frequency: {attempt*1e-12:.1f} THz")
print(f"rate w to each neighbour: {w:.4e} 1/s")
print(f"vacancy diffusion coefficient: {D_vac:.4e} cm2/s")
print(f"vacancy fraction of Ga sites: {c_vac:.1e}")
print(f"vacancy concentration: {density:.3e} cm^-3")
print(f"tracer diffusion coefficient: {D_tracer:.4e} cm2/s")
print(f"same without correlation: {c_vac*D_vac:.4e} cm2/s")
print(f"anneal time: {anneal:.0f} s")
print(f"mean exchanges per Ga atom in anneal: {exchanges:.1f}")
print(f"tracer spread sqrt(2 D* t), one axis: {spread:.3f} nm")
print(f"assumed n/n_i: {carrier_ratio:.1f}; vacancy charge: -{charge}")
print(f"vacancy population factor at that n/n_i: {population_factor:.1f}")
print(f"factor in w for {barrier_error:.1f} eV barrier error: "
      f"{barrier_factor:.3f}")
print(f"assumed linear expansion coefficient: {expansion:.1e} 1/K")
print(f"change of a^2 from 300 K to {T:.0f} K: {100*growth:.2f} %")
print(f"max. jump rate excess, Ga-69 over Ga-71: {100*(mass_ratio-1):.3f} %")
print(f"resulting excess in D*: {100*isotope:.3f} %")
print(f"mean number of vacancies next to an atom, 12c: {12*c_vac:.1e}")
print(f"assumed extra barrier for As jump: {extra_as_barrier:.1f} eV")
print(f"share of jumps made by four As neighbours: {100*as_share:.3f} %")
print("all good")
```

Printed output:

```
D_V from master equation / (a^2 w): 1.0000000
S from integral, 60 points per axis: 0.12268007
S from integral, 120 points per axis: 0.12268007
correlation factor f: 0.781451
f with immediate reversal only: 0.8462
finite crystal radius: 14 (units a/2)
finite crystal S: 0.12257
finite crystal f, full correlation sum: 0.78162
finite crystal P(cos=1)-P(cos=-1): 0.09776
finite crystal P(cos=1/2)-P(cos=-1/2), per site: 0.01241
simulation: 300 runs of 20000 vacancy jumps
simulated f: 0.78114, standard error 0.00028
u/w = f/(1-f): 3.5756
f for tracer rate 2w, formula: 0.64130
f for tracer rate 2w, finite crystal: 0.64152
lattice constant a: 0.565 nm
jump length: 0.3995 nm
temperature: 1173 K; kT: 0.10108 eV
migration barrier: 1.80 eV
attempt frequency: 10.0 THz
rate w to each neighbour: 1.8464e+05 1/s
vacancy diffusion coefficient: 5.8942e-10 cm2/s
vacancy fraction of Ga sites: 5.0e-08
vacancy concentration: 1.109e+15 cm^-3
tracer diffusion coefficient: 2.3030e-17 cm2/s
same without correlation: 2.9471e-17 cm2/s
anneal time: 3600 s
mean exchanges per Ga atom in anneal: 398.8
tracer spread sqrt(2 D* t), one axis: 4.072 nm
assumed n/n_i: 2.0; vacancy charge: -3
vacancy population factor at that n/n_i: 8.0
factor in w for 0.1 eV barrier error: 2.689
assumed linear expansion coefficient: 6.0e-06 1/K
change of a^2 from 300 K to 1173 K: 1.05 %
max. jump rate excess, Ga-69 over Ga-71: 1.439 %
resulting excess in D*: 1.121 %
mean number of vacancies next to an atom, 12c: 6.0e-07
assumed extra barrier for As jump: 0.5 eV
share of jumps made by four As neighbours: 0.236 %
all good
```
